# Wagner growth of an ion-conducting oxide limited by electrons and holes

**Setting.** A dense layer of yttria-stabilised zirconia of thickness $L$ grows at $T=1273$ K by electrochemical vapour deposition. The face at $x=L$ is in air, which reaches it through a porous support. The face at $x=0$ is in zirconium and yttrium chloride vapour. Oxide ions cross the layer from the air side and react with the chlorides, so new oxide forms at $x=0$. For zirconium the reaction is

$$\mathrm{ZrCl_4+2O^{2-}\to ZrO_2+2Cl_2+4e^-},$$

and the electrons return through the layer to the air face.

The oxygen pressure $p$ is a pure number, the pressure divided by 1 bar. Its values at the faces are $p_1=10^{-18}$ and $p_2=0.21$. The ionic conductivity is $s_i=0.1$ S/cm. The electron and hole conductivities are

$$s_n=a\,p^{-1/4},\qquad s_h=b\,p^{1/4},$$

with $a=6\times10^{-9}$ S/cm, $b=6\times10^{-5}$ S/cm and $s_{el}=s_n+s_h$. All these values except the air pressure are rough. Assume local equilibrium in the oxide, no net electric current, fast reactions at both faces, and a flux that is uniform in $x$ at each instant.

## (a) Why do quarter powers appear, and on what condition?

**Answer.** Oxygen leaves the lattice by forming a doubly charged vacancy V and two electrons:

$$\mathrm{O_O \rightleftharpoons V+2e^-+\tfrac12 O_2}.$$

For dilute defects the law of mass action gives $n^2[\mathrm V]\,p^{1/2}=K$, where $n$ is the electron concentration and $K$ depends on temperature alone. Charge neutrality reads

$$2[\mathrm V]+h=[\mathrm Y]+n,$$

where $h$ is the hole concentration and $[\mathrm Y]$ that of the yttrium ions, each of which has one negative charge relative to the zirconium it replaces. If $n$ and $h$ are much smaller than $[\mathrm Y]$, then $[\mathrm V]\approx[\mathrm Y]/2$ is fixed. It follows that

$$n=\sqrt{K/[\mathrm V]}\;p^{-1/4}.$$

Since $nh$ is constant at fixed temperature, $h\propto p^{1/4}$. With constant mobilities the conductivities follow the same powers. The fixed vacancy content also makes $s_i$ independent of $p$.

## (b) Derive the oxygen flux from the separate currents of ions and electrons.

**Answer.** A species of charge number $z$ and electrochemical potential $\eta$ per mole carries the current density $-(s/zF)\,d\eta/dx$. For oxide ions $z=-2$, and for electrons $z=-1$. For holes $z=+1$ and $\eta_h=-\eta_e$, so the two minus signs cancel and holes add to the electron term. Hence

$$i_{ion}=\frac{s_i}{2F}\frac{d\eta_O}{dx},\qquad i_{el}=\frac{s_{el}}{F}\frac{d\eta_e}{dx}.$$

Local equilibrium of $\frac12\mathrm{O_2}+2\mathrm e^-=\mathrm O^{2-}$ gives $\eta_O=\frac12\mu+2\eta_e$, where $\mu=\mu^\circ+RT\ln p$ is the chemical potential of O$_2$. The ion current becomes

$$i_{ion}=\frac{s_i}{F}\left(\frac14\frac{d\mu}{dx}+\frac{d\eta_e}{dx}\right).$$

Setting $i_{ion}+i_{el}=0$ and solving for the electron gradient gives

$$\frac{d\eta_e}{dx}=-\frac{s_i}{4(s_i+s_{el})}\frac{d\mu}{dx}.$$

Substitution in the ion current leaves the factor $1-s_i/(s_i+s_{el})=s_{el}/(s_i+s_{el})$:

$$i_{ion}=\frac{1}{4F}\,\frac{s_is_{el}}{s_i+s_{el}}\,\frac{d\mu}{dx}.$$

This is positive, because $\mu$ rises with $x$. The ions are negative, so they move towards $x=0$. One mole of O$_2$ corresponds to two moles of ions and a charge $4F$, so the flux of O$_2$ towards the growth face is $j=i_{ion}/4F$, or

$$j=\frac{RT}{16F^2}\,\frac{s_is_{el}}{s_i+s_{el}}\,\frac{d\ln p}{dx}.$$

If the ionic and electronic conductivities differ greatly, the smaller one controls the flux.

## (c) Evaluate Wagner's integral for $s_{el}\ll s_i$.

**Answer.** Since $j$ does not depend on $x$, integration from $0$ to $L$ gives

$$jL=\frac{RT}{16F^2}\int_{\ln p_1}^{\ln p_2}\frac{s_is_{el}}{s_i+s_{el}}\,d\ln p .$$

For $s_{el}\ll s_i$ the integrand reduces to $s_{el}$. With $y=\ln p$,

$$W=\int_{\ln p_1}^{\ln p_2}\left(a e^{-y/4}+b e^{y/4}\right)dy=\left[-4a e^{-y/4}+4b e^{y/4}\right]_{\ln p_1}^{\ln p_2},$$

$$W=4a\left(p_1^{-1/4}-p_2^{-1/4}\right)+4b\left(p_2^{1/4}-p_1^{1/4}\right).$$

The electron term is set almost wholly by the low pressure and the hole term by the high one. Numerically,

$$W=7.589\times10^{-4}+1.625\times10^{-4}=9.214\times10^{-4}\ \text{S/cm}.$$

With $RT/16F^2=7.106\times10^{-8}$ mol V/C, the product of flux and thickness is $jL=6.547\times10^{-11}$ mol/(cm s).

## (d) At what oxygen pressure is the oxygen-potential gradient steepest?

**Answer.** At a given instant $j$ is the same at every depth, so in the ion-conducting limit

$$\frac{d\ln p}{dx}=\frac{16F^2j}{RT\,s_{el}(p)} .$$

The gradient is steepest where $s_{el}$ is least: the poorest conductor needs the largest driving force to pass the common flux. Differentiation gives

$$\frac{ds_{el}}{d\ln p}=\frac14\left(bp^{1/4}-ap^{-1/4}\right),$$

which vanishes when $p^{1/2}=a/b$. The second derivative is $s_{el}/16>0$, so this is the minimum, and it lies at

$$p^*=\left(\frac ab\right)^2=\left(10^{-4}\right)^2=10^{-8}.$$

Electrons and holes conduct equally there, and $s_{el}=2\sqrt{ab}=1.2\times10^{-6}$ S/cm.

This holds if $p_1<p^*<p_2$, as in the example. If both faces lie above $p^*$, then $s_{el}$ rises throughout the layer and the gradient is steepest at the low-pressure face. That would happen here with $p_1=10^{-6}$ and the same air pressure. If both faces lie below $p^*$, for instance at $10^{-18}$ and $10^{-10}$, the gradient is steepest at the high-pressure face.

## (e) Where in the layer is this place, and how sharp is it?

**Answer.** Put $m=\sqrt{ab}$ and $u=\frac14\ln(p/p^*)$, so that $p^{1/4}=\sqrt{a/b}\,e^u$. Then $s_n=me^{-u}$, $s_h=me^{u}$ and

$$s_{el}=2m\cosh u,\qquad d\ln p=4\,du .$$

The integral from the growth face to depth $x$ is $8m(\sinh u-\sinh u_1)$, and over the whole layer it is $W=8m(\sinh u_2-\sinh u_1)$. Uniform flux makes the partial integral proportional to $x$, so

$$\frac xL=\frac{\sinh u-\sinh u_1}{S},\qquad S=\sinh u_2-\sinh u_1 .$$

Because $s_h-s_n=2m\sinh u$, this says that the difference between hole and electron conductivities varies linearly across the layer. If one carrier dominates everywhere, its own conductivity is linear in $x$.

The steepest place has $u=0$, so

$$\frac{x^*}{L}=\frac{-\sinh u_1}{S}.$$

Here $u_1=-5.757$ and $u_2=4.215$, which give $\sinh u_1=-158.11$ and $\sinh u_2=33.84$. Therefore

$$\frac{x^*}{L}=\frac{158.11}{158.11+33.84}=0.824 .$$

The steep zone lies towards the air face because electrons near the chloride face conduct better than holes near the air face. The well-conducting region needs a large thickness to take up its share of the potential drop. This holds for $p_1<p^{*2}/p_2=4.8\times10^{-16}$. For higher $p_1$ holes carry the larger part of $W$, and the steep zone lies nearer the growth face.

Differentiating the profile gives $\cosh u\,du/dx=S/L$, hence

$$\frac{d\ln p}{dx}=\frac{4S}{L\cosh u}.$$

The peak value is $4S/L$. Relative to the mean gradient $\ln(p_2/p_1)/L$, it is larger by a factor $4S/\ln(p_2/p_1)=19$.

The gradient exceeds half its peak where $\cosh u<2$, that is $|\sinh u|<\sqrt3$. Since $x$ is linear in $\sinh u$, the width of this zone is

$$\frac{\Delta x}{L}=\frac{2\sqrt3}{S}=0.018,$$

provided that the zone lies wholly inside the layer, as it does here. Across it $\ln p$ changes by $8\,\mathrm{arcosh}\,2$, which is 4.6 decades of pressure. Thus 1.8 % of the thickness holds about a quarter of the 17 decades between the faces.

## (f) Include the finite ionic conductivity. How large is the correction, and when does the limit fail?

**Answer.** Let $c=2m/s_i$, which is less than 1 here. The full integrand is

$$\frac{s_i\,c\cosh u}{1+c\cosh u}=s_i\left(1-\frac1{1+c\cosh u}\right).$$

For the second term put $t=\tanh(u/2)$, so that $\cosh u=(1+t^2)/(1-t^2)$ and $du=2\,dt/(1-t^2)$:

$$\int\frac{du}{1+c\cosh u}=\int\frac{2\,dt}{(1+c)-(1-c)t^2}.$$

With $q=\sqrt{(1-c)/(1+c)}$ the denominator is $(1+c)(1-q^2t^2)$. Since $\int dt/(1-q^2t^2)=\mathrm{artanh}(qt)/q$ and $(1+c)q=\sqrt{1-c^2}$,

$$W_{full}=4s_i\left\{u_2-u_1-\frac{2}{\sqrt{1-c^2}}\left[\mathrm{artanh}\!\left(q\tanh\frac u2\right)\right]_{u_1}^{u_2}\right\}.$$

This gives $9.206\times10^{-4}$ S/cm, so the simple limit is too high by 0.08 % of the full value.

A bound needs no integration. Writing $s_t=s_is_{el}/(s_i+s_{el})$, one has $s_{el}-s_t=s_t\,s_{el}/s_i$, and therefore

$$0<\frac{W-W_{full}}{W_{full}}\le\frac{\max s_{el}}{s_i}=0.19\ \% .$$

The pressure $p^*$ does not move, because $s_t$ increases with $s_{el}$ and both are least at the same place. The position changes only from $x^*/L=0.8237$ to $0.8236$.

The limit fails when electrons near the growth face conduct as well as ions, which happens at

$$p=\left(\frac a{s_i}\right)^4=1.3\times10^{-29}.$$

This value is only indicative. With the mobility assumed in part (h) the quarter-power law already gives 0.14 electrons per yttrium ion there, and solving the neutrality condition with $s_i\propto[\mathrm V]$ moves the crossing to about $5\times10^{-30}$. For still lower $p_1$, ions control the flux near that face. To see the effect, neglect holes and use $d\ln p=-4\,ds_n/s_n$. With $s_n(p_2)$ negligible,

$$W_{full}\approx4s_i\int_0^{s_n(p_1)}\frac{ds_n}{s_i+s_n}=4s_i\ln(1+r),\qquad r=\frac{a}{s_i}\,p_1^{-1/4},$$

while $W\approx4s_ir$. The simple limit is then too large by the factor $r/\ln(1+r)$. For $p_1=10^{-34}$, with the same conductivity laws, $r\approx19$ and the factor is 6.3. Under these laws the growth rate depends on $p_1$ logarithmically instead of as an inverse quarter power. The example illustrates the formula and is not a prediction for real zirconia: with the carrier mobility assumed in part (h), the quarter-power law would give 2.7 electrons per yttrium ion at this pressure, so the dilute condition of part (a) fails.

## (g) Find the growth law and the thickness after one hour. The cubic cell has edge 0.514 nm and holds four cations; the Y$_2$O$_3$ mole fraction is 0.08.

**Answer.** Per cation, the oxide contains

$$\frac12\cdot\frac{2(0.92)+3(0.08)}{1.08}=0.963$$

molecules' worth of O$_2$. The oxide volume per mole of O$_2$ is therefore

$$V=\frac{N_A(5.14\times10^{-8}\ \text{cm})^3}{4\times0.963}=21.23\ \text{cm}^3/\text{mol}.$$

All oxygen that arrives forms new oxide, so $dL/dt=Vj=k/L$ with

$$k=V\frac{RT}{16F^2}W=21.23\times6.547\times10^{-11}=1.39\times10^{-9}\ \text{cm}^2/\text{s}.$$

This is 0.139 µm²/s. The cell edge is a room-temperature value; thermal expansion of about $10^{-5}$ K$^{-1}$ up to 1273 K would raise $V$ and $k$ by 3 % and the one-hour thickness by 0.5 µm. Separating variables, $L\,dL=k\,dt$, and from zero thickness $L^2=2kt$. After 3600 s,

$$L=\sqrt{2(0.1390)(3600)}\ \text{µm}=31.6\ \text{µm}.$$

The steepest gradient then lies 26 µm from the growth face, in a zone 0.57 µm wide. Its peak is 10.5 decades of pressure per µm, against a mean of 0.55. As the layer grows with fixed face pressures, $x^*/L$ stays constant and the peak gradient falls as $1/L$.

## (h) Which neglected effects matter for these numbers?

**Answer.** *Surface exchange* is the largest neglected process among those estimated here. Suppose that the air face takes up oxygen at the rate $r(1-p_s/p_2)$, where $p_s$ is the pressure in equilibrium with the oxide surface. A rough exchange coefficient $k_s=10^{-6}$ cm/s gives $r=k_s/V$. The diffusion-limited flux $(jL)/L$ equals $r$ at $L=13.9$ µm. Well below this thickness the surface controls the uptake, and growth is nearly linear in time. Equating uptake to the flux $(RT/16F^2)W(p_1,p_s)/L$ fixes $p_s$ at each thickness. Solving this balance numerically and integrating $dt=dL/(Vj)$ by the trapezoidal rule gives 27.9 µm after one hour, 12 % less than the parabolic law. This figure depends strongly on $k_s$: the same balance gives 3.6 µm for $10^{-7}$ cm/s and 31.5 µm for $10^{-5}$ cm/s. The chloride face is still taken as fast.

*Pore diffusion* is smaller. Through a support 1 mm thick with a rough effective diffusivity of 0.2 cm²/s, the flux at one hour needs an oxygen pressure drop of about 0.5 % of the air value, if the net flow of gas through the pores is neglected. This ranking holds for air at 1 bar only. Reactors are usually run at reduced pressure, and with $p_2=10^{-3}$ and the same support and diffusivity the pores limit the supply: the one-hour thickness falls from 29.5 to 14 µm.

*Carrier concentrations* follow from the conductivities once a mobility is chosen. With a rough value of $10^{-3}$ cm²/(V s) for both carriers, solving the neutrality condition of part (a) numerically changes $s_{el}$ at the faces by at most 0.014 %. Removing one O$_2$ leaves four electrons, so the largest carrier concentration divided by four measures the oxygen that the layer can store or release. It is about $10^{-5}$ of the oxygen built into the lattice, which supports the assumption of uniform flux. Both figures scale inversely with the mobility; an electron mobility forty times lower would make them about 0.5 % and $4\times10^{-4}$, still small.

*Uncertain inputs* matter too. Raising $p_1$ tenfold, with all else fixed, lowers $k$ by 36 %. Raising the temperature by 10 K at fixed face pressures raises $k$ by 30 %, if $a$ and $b$ follow Arrhenius laws with rough activation energies of 3.9 and 1.7 eV.

**The real process.** Electrochemical vapour deposition has been used to grow dense zirconia films some tens of µm thick on porous supports near this temperature. The calculated thickness is of that size, but it is not a prediction for a particular reactor. The chloride-side pressure depends on the gas composition and was assumed here. The equilibrium $\mathrm{ZrCl_4+O_2=ZrO_2+2Cl_2}$ has a constant of roughly $3\times10^5$ at this temperature, so $p_1=10^{-18}$ needs a chlorine pressure near $10^{-8}$ bar, which means that the chlorine produced must be removed almost completely, for instance by added hydrogen. With ZrCl$_4$ at $10^{-4}$ bar and Cl$_2$ at $10^{-5}$ bar, $p_1$ would be about $3\times10^{-12}$; holes would then control the growth, with $x^*/L=0.10$ and 14 µm after one hour. The assumption of fast surface reactions is open to doubt: for the exchange coefficient used above, dropping it at the air face removes about 4 µm from the one-hour thickness. The model also starts from a closed layer, so the time needed to seal the pores of the support is not included.
